# Franck-Condon factors and thermal lineshape of displaced harmonic oscillators: a program that tests the result

```python
# Displaced oscillators of equal mass M and frequency w: ground well centred at 0,
# excited well centred at d, offset E0.  alpha = d sqrt(M w/2 hbar), S = alpha^2.
# Results under test (m >= n; m excited level, n ground level):
#   <m_e|n_g> = (-alpha)^(m-n) sqrt(n!/m!) exp(-S/2) L_n^(m-n)(S),  F_mn = its square
#   G(theta = w t) = sum P_n F_mn exp(-i(m-n)theta)
#                  = exp(-S[(2 nb+1)(1-cos theta) + i sin theta])
#   W_p = exp(-S(2nb+1)) ((nb+1)/nb)^(p/2) I_p(2 S sqrt(nb(nb+1))), line at E0 + p hbar w
# P_n = (1-x) x^n, x = exp(-hbar w/kT), nb = x/(1-x), D(b) = exp(b a^+ - b* a).
import numpy as np
import sympy as sp
from math import factorial
from scipy import constants as C
from scipy.linalg import expm, eigh
from scipy.special import eval_genlaguerre, gammaln, ive, iv


def amp(m, n, b):
    """Laguerre formula for <m|D(b)|n>."""
    if m < n:
        return np.conj(amp(n, m, -b))
    y = abs(b) ** 2
    pref = np.exp(0.5 * (gammaln(n + 1) - gammaln(m + 1)) - y / 2)
    return pref * b ** (m - n) * eval_genlaguerre(n, m - n, y)


def fc(m, n, S):
    return abs(amp(m, n, -np.sqrt(S))) ** 2


def G_formula(th, S, nb):
    return np.exp(-S * ((2 * nb + 1) * (1 - np.cos(th)) + 1j * np.sin(th)))


def W_formula(p, S, nb):
    p = np.asarray(p, float)
    z = 2 * S * np.sqrt(nb * (nb + 1))
    return np.exp(z - S * (2 * nb + 1) + 0.5 * p * np.log((nb + 1) / nb)) * ive(np.abs(p), z)


def W_sum(p, S, x, nmax=40):
    """Explicit thermal sum of Franck-Condon factors."""
    return sum((1 - x) * x ** n * fc(n + p, n, S) for n in range(max(0, -p), nmax))


# model parameters (meV, angstrom)
M_u, hw, d, E0, T = 20.0, 40.0, 0.15, 2000.0, 300.0
meV = 1e-3 * C.e
M = M_u * C.atomic_mass
w = hw * meV / C.hbar
ell = np.sqrt(C.hbar / (M * w)) / C.angstrom
S = M * w * (d * C.angstrom) ** 2 / (2 * C.hbar)
al = np.sqrt(S)
kB = C.k / meV
nbar = lambda e, temp: 1 / np.expm1(e / (kB * temp))
x, nb = np.exp(-hw / (kB * T)), nbar(hw, T)

# symbolic: finite sum = Rodrigues = Laguerre; Laguerre generating function
y, s = sp.symbols('y s', positive=True)
f = sp.factorial
for n in range(5):
    for m in range(n, 7):
        fin = f(m) * sum((-y) ** (n - k) / (f(k) * f(m - k) * f(n - k)) for k in range(n + 1))
        rod = sp.exp(y) * y ** (n - m) / f(n) * sp.diff(sp.exp(-y) * y ** m, y, n)
        assert sp.expand(fin - rod) == 0
        assert sp.expand(fin - sp.assoc_laguerre(n, m - n, y)) == 0
gen = sp.exp(-s * y / (1 - s)) / (1 - s)
for n in range(6):
    assert sp.expand(gen.subs(s, 0) / f(n) - sp.laguerre(n, y)) == 0
    gen = sp.diff(gen, s)


# quadrature of Hermite functions: signed amplitudes, both signs of d, node at S = 2
def hermite_fns(u, N):
    h = [np.pi ** -0.25 * np.exp(-u * u / 2)]
    h.append(np.sqrt(2) * u * h[0])
    for k in range(1, N - 1):
        h.append(np.sqrt(2 / (k + 1)) * u * h[k] - np.sqrt(k / (k + 1)) * h[k - 1])
    return np.array(h)


u = np.linspace(-16, 16, 1601)
overlap = lambda a_: hermite_fns(u - np.sqrt(2) * a_, 14) @ hermite_fns(u, 14).T * (u[1] - u[0])
for a_ in (al, -0.6, 2.5):
    O = overlap(a_)
    for m in range(14):
        for n in range(14):
            assert abs(O[m, n] - amp(m, n, -a_)) < 1e-11
O = overlap(np.sqrt(2.0))
assert abs(O[2, 1]) < 1e-12 and abs(O[3, 1]) > 0.1

# number basis: operator identities
N, K = 140, 15
a = np.diag(np.sqrt(np.arange(1, N)), 1)
ad, num = a.T, np.arange(N)
D = lambda b: expm(b * ad - np.conj(b) * a)
close = lambda A_, B_: np.abs(A_[:K, :K] - B_[:K, :K]).max() < 1e-9
b1, b2, th = 0.9 + 0.7j, -0.4 + 1.1j, 0.8
D1 = D(b1)
ordered = expm(b1 * ad[:20, :20]) @ expm(-np.conj(b1) * a[:20, :20])
assert close(D1, np.exp(-abs(b1) ** 2 / 2) * ordered)
assert close(D1, np.array([[amp(m, n, b1) for n in range(K)] for m in range(K)]))
assert close(D1 @ D(b2), D(b1 + b2) * np.exp((b1 * np.conj(b2) - np.conj(b1) * b2) / 2))
X, Pm = (a + ad) / np.sqrt(2), 1j * (ad - a) / np.sqrt(2)
Xs = X - (d / ell) * np.eye(N)
He, Hg = (Pm @ Pm + Xs @ Xs) / 2, np.diag(num + 0.5)
assert close(He, D(al) @ Hg @ D(-al))
assert close(He - Hg, S * np.eye(N) - al * (a + ad))
U = np.diag(np.exp(1j * th * num))
assert close(U @ D(al) @ U.conj().T, D(al * np.exp(1j * th)))
for xx in (x, 0.6):
    avg = np.sum((1 - xx) * xx ** num * np.diag(D1))
    assert abs(avg - np.exp(-abs(b1) ** 2 * (xx / (1 - xx) + 0.5))) < 1e-10

# grid (sinc DVR) diagonalization of both wells in physical units
dq = 0.12 * ell
q = d / 2 + dq * np.arange(-142, 143)
ij = np.subtract.outer(np.arange(q.size), np.arange(q.size))
Tk = np.where(ij == 0, np.pi ** 2 / 3, 2.0 * (-1.0) ** ij / np.maximum(ij ** 2, 1))
Tk = Tk * C.hbar ** 2 / (2 * M * (dq * C.angstrom) ** 2) / meV
kf = M * w ** 2 * C.angstrom ** 2 / meV
Eg, Vg = eigh(Tk + np.diag(kf * q ** 2 / 2))
Ee, Ve = eigh(Tk + np.diag(kf * (q - d) ** 2 / 2))
assert np.abs(Eg[:60] / hw - np.arange(60) - 0.5).max() < 1e-8
F = (Ve.T @ Vg) ** 2
dE = np.subtract.outer(Ee, Eg) / hw
assert max(abs(F[m, n] - fc(m, n, S)) for m in range(30) for n in range(30)) < 1e-10
for n in range(8):
    assert abs(sum(fc(m, n, S) for m in range(80)) - 1) < 1e-10
    assert abs(F[:, n] @ dE[:, n] - S) < 1e-8
    assert abs(F[:, n] @ (dE[:, n] - S) ** 2 - S * (2 * n + 1)) < 1e-7
for temp in (100.0, 600.0, T):
    n_, x_ = nbar(hw, temp), np.exp(-hw / (kB * temp))
    Pg = np.exp(-(Eg - Eg[0]) / (kB * temp)); Pg /= Pg.sum()
    Pe = np.exp(-(Ee - Ee[0]) / (kB * temp)); Pe /= Pe.sum()
    absw, emw = F * Pg[None, :], F * Pe[:, None]
    for t_ in (0.3, np.pi / 2, 2.2, np.pi, 5.0):
        assert abs(np.sum(absw * np.exp(-1j * dE * t_)) - G_formula(t_, S, n_)) < 1e-9
    Wa = lambda p: np.trace(absw[:80, :80], offset=-p)
    We = lambda p: np.trace(emw[:80, :80], offset=-p)
    for p in range(-6, 15):
        assert abs(Wa(p) - W_formula(p, S, n_)) < 1e-10
        assert abs(We(-p) - Wa(p)) < 1e-10
    for p in range(1, 4):
        assert abs(Wa(-p) / Wa(p) / x_ ** p - 1) < 1e-7
    k1 = np.sum(absw * dE)
    k2, k3 = np.sum(absw * (dE - k1) ** 2), np.sum(absw * (dE - k1) ** 3)
    k4 = np.sum(absw * (dE - k1) ** 4) - 3 * k2 ** 2
    k1e = np.sum(emw * dE)
    coth = 1 / np.tanh(hw / (2 * kB * temp))
    assert abs(k1 - S) < 1e-8 and abs(k3 - S) < 1e-6 and abs(k1 - k1e - 2 * S) < 1e-8
    assert abs(k2 - S * coth) < 1e-7 and abs(k4 - S * coth) < 1e-5

# Fourier inversion of G; zero-temperature limit; high-temperature width; Gaussian limit
tg = 2 * np.pi * np.arange(256) / 256
for p in range(-5, 12):
    assert abs(np.mean(G_formula(tg, S, nb) * np.exp(1j * p * tg)) - W_formula(p, S, nb)) < 1e-12
for p in range(8):
    assert abs(W_formula(p, S, 1e-10) - F[p, 0]) < 1e-8
    assert abs(F[p, 0] - np.exp(-S) * S ** p / factorial(p)) < 1e-10
ps = np.arange(-70, 80)
Wh = W_formula(ps, S, nbar(hw, 3000.0))
var_h = Wh @ (ps - Wh @ ps) ** 2
rel = var_h / (2 * S * kB * 3000.0 / hw) - 1
assert abs(rel / ((hw / (kB * 3000.0)) ** 2 / 12) - 1) < 0.01
gerr = []
for S_ in (20.0, 200.0):
    sg = np.sqrt(S_ * (2 * nb + 1))
    pp = np.arange(int(S_ - 6 * sg), int(S_ + 6 * sg))
    gauss = np.exp(-(pp - S_) ** 2 / (2 * sg ** 2)) / np.sqrt(2 * np.pi)
    gerr.append(np.abs(W_formula(pp, S_, nb) * sg - gauss).max())
assert abs(gerr[0] / gerr[1] / np.sqrt(10) - 1) < 0.15  # next order is about 1/sigma smaller

# several modes: degenerate modes add S; zero line of many weak incommensurate modes
pr = range(-25, 26)
conv = np.convolve([W_sum(p, 0.5, x) for p in pr], [W_sum(p, 1.2, x) for p in pr])
assert np.abs(conv[40:65] - W_formula(np.arange(-10, 15), 1.7, nb)).max() < 1e-10
rng = np.random.default_rng(1)
for Nm in (16, 64):
    ek = hw * rng.uniform(0.8, 1.2, Nm)
    nk, Sk = nbar(ek, T), S / Nm
    lnz = sum(np.log(W_sum(0, Sk, np.exp(-e / (kB * T)))) for e in ek)
    bare = -np.sum(Sk * (2 * nk + 1))
    assert abs((lnz - bare) / np.sum(Sk ** 2 * nk * (nk + 1)) - 1) < 0.01
assert Wa(0) / np.exp(-S * (2 * nb + 1)) > 1.5

# unequal frequencies break the result
r = 0.8
F00r = (eigh(Tk + np.diag(r ** 2 * kf * (q - d) ** 2 / 2))[1][:, 0] @ Vg[:, 0]) ** 2
assert abs(F00r - 2 * np.sqrt(r) / (1 + r) * np.exp(-2 * S * r / (1 + r))) < 1e-10
assert abs(F00r - np.exp(-S)) > 0.02

row = lambda v: " ".join(f"{float(t):.4f}" for t in v)
cm = meV / (C.h * C.c * 100)
z = 2 * S * np.sqrt(nb * (nb + 1))
print(f"M = {M_u:.1f} u, hbar w = {hw:.1f} meV, d = {d:.2f} angstrom")
print(f"E0 = {E0:.1f} meV, T = {T:.1f} K")
print(f"w = {w:.5e} rad/s, period = {2 * np.pi / w * 1e15:.2f} fs")
print(f"l = {ell:.5f} angstrom, d/l = {d / ell:.4f}")
print(f"S = {S:.4f}, alpha = {al:.4f}, exp(-S) = {np.exp(-S):.4f}")
print(f"relaxation energy S hbar w = {S * hw:.2f} meV")
print(f"kT = {kB * T:.3f} meV, hbar w/kT = {hw / (kB * T):.4f}")
print(f"x = {x:.4f}, nb = {nb:.4f}, 2nb+1 = {2 * nb + 1:.4f}")
print("P_n, n=0..4:", row(Pg[:5]))
print("F_m0, m=0..6:", row(fc(m, 0, S) for m in range(7)))
print("L_1^(p)(S), p=0..5:", row(eval_genlaguerre(1, p, S) for p in range(6)))
print("F_m1, m=0..6:", row(fc(m, 1, S) for m in range(7)))
print("F_m1 from grid:", row(F[:7, 1]))
print("L_n(S), n=0..4:", row(eval_genlaguerre(n, 0, S) for n in range(5)))
print("F_nn, n=0..4:", row(fc(n, n, S) for n in range(5)))
print("P_n F_nn, n=0..4:", " ".join(f"{Pg[n] * F[n, n]:.5f}" for n in range(5)))
print(f"A = S(nb+1) = {S * (nb + 1):.4f}, B = S nb = {S * nb:.4f}, A+B = {S * (2 * nb + 1):.4f}")
print(f"z = 2 sqrt(AB) = {z:.4f}, sqrt(A/B) = {np.sqrt((nb + 1) / nb):.4f}")
print("I_p(z), p=0..3:", row(iv(p, z) for p in range(4)))
print(f"exp(-A-B) = {np.exp(-S * (2 * nb + 1)):.5f}, W_0 = {float(W_formula(0, S, nb)):.5f}")
print("W_p, p=-3..2:", row(W_formula(np.arange(-3, 3), S, nb)))
print("W_p, p=3..8:", row(W_formula(np.arange(3, 9), S, nb)))
print("grid W_p, p=-3..2:", row(Wa(p) for p in range(-3, 3)))
print(f"W_-1/W_1 from grid = {Wa(-1) / Wa(1):.4f}")
Gq = G_formula(np.pi / 2, S, nb)
print(f"G at quarter period = {Gq.real:.5f} {Gq.imag:+.5f} i, modulus {abs(Gq):.5f}")
print(f"G at half period = {G_formula(np.pi, S, nb).real:.6f}")
print(f"mean absorption = {E0 + k1 * hw:.2f} meV, mean emission = {E0 + k1e * hw:.2f} meV")
print(f"Stokes shift = {(k1 - k1e) * hw:.2f} meV = {(k1 - k1e) * hw * cm:.1f} cm^-1")
print(f"width sigma(300 K) = {np.sqrt(k2) * hw:.2f} meV = {np.sqrt(k2) * hw * cm:.1f} cm^-1")
print(f"width sigma(0 K) = {al * hw:.2f} meV")
print(f"classical sqrt(2 S hbar w kT), 300 K = {np.sqrt(2 * S * hw * kB * T):.2f} meV")
print(f"grid cumulants k1..k4: {row([k1, k2, k3, k4])}")
print(f"skewness at 300 K = {k3 / k2 ** 1.5:.4f}, at 0 K = {1 / al:.4f}")
print(f"3000 K: variance/classical - 1 = {rel:.5f}")
print(f"Gaussian error (times sigma): S=20 {gerr[0]:.5f}, S=200 {gerr[1]:.5f}")
print(f"{Nm} modes in 0.8-1.2 hbar w: zero line {np.exp(lnz):.5f}, bare {np.exp(bare):.5f}")
print(f"w_e = {r} w: F_00 = {F00r:.4f} against exp(-S) = {np.exp(-S):.4f}")
print("done: every assertion held")
```

Running it gives:

```
M = 20.0 u, hbar w = 40.0 meV, d = 0.15 angstrom
E0 = 2000.0 meV, T = 300.0 K
w = 6.07707e+13 rad/s, period = 103.39 fs
l = 0.07229 angstrom, d/l = 2.0751
S = 2.1530, alpha = 1.4673, exp(-S) = 0.1161
relaxation energy S hbar w = 86.12 meV
kT = 25.852 meV, hbar w/kT = 1.5473
x = 0.2128, nb = 0.2704, 2nb+1 = 1.5407
P_n, n=0..4: 0.7872 0.1675 0.0357 0.0076 0.0016
F_m0, m=0..6: 0.1161 0.2500 0.2692 0.1932 0.1040 0.0448 0.0161
L_1^(p)(S), p=0..5: -1.1530 -0.1530 0.8470 1.8470 2.8470 3.8470
F_m1, m=0..6: 0.2500 0.1544 0.0029 0.0644 0.1647 0.1686 0.1104
F_m1 from grid: 0.2500 0.1544 0.0029 0.0644 0.1647 0.1686 0.1104
L_n(S), n=0..4: 1.0000 -1.1530 -0.9883 -0.1692 0.5362
F_nn, n=0..4: 0.1161 0.1544 0.1134 0.0033 0.0334
P_n F_nn, n=0..4: 0.09142 0.02587 0.00404 0.00003 0.00005
A = S(nb+1) = 2.7351, B = S nb = 0.5821, A+B = 3.3173
z = 2 sqrt(AB) = 2.5236, sqrt(A/B) = 2.1676
I_p(z), p=0..3: 3.3499 2.5712 1.3122 0.4913
exp(-A-B) = 0.03625, W_0 = 0.12144
W_p, p=-3..2: 0.0017 0.0101 0.0430 0.1214 0.2020 0.2235
W_p, p=3..8: 0.1814 0.1153 0.0600 0.0264 0.0100 0.0034
grid W_p, p=-3..2: 0.0017 0.0101 0.0430 0.1214 0.2020 0.2235
W_-1/W_1 from grid = 0.2128
G at quarter period = -0.01993 -0.03028 i, modulus 0.03625
G at half period = 0.001314
mean absorption = 2086.12 meV, mean emission = 1913.88 meV
Stokes shift = 172.24 meV = 1389.2 cm^-1
width sigma(300 K) = 72.85 meV = 587.6 cm^-1
width sigma(0 K) = 58.69 meV
classical sqrt(2 S hbar w kT), 300 K = 66.73 meV
grid cumulants k1..k4: 2.1530 3.3173 2.1530 3.3173
skewness at 300 K = 0.3564, at 0 K = 0.6815
3000 K: variance/classical - 1 = 0.00199
Gaussian error (times sigma): S=20 0.01121, S=200 0.00343
64 modes in 0.8-1.2 hbar w: zero line 0.03722, bare 0.03630
w_e = 0.8 w: F_00 = 0.1466 against exp(-S) = 0.1161
done: every assertion held
```
